# Office hours: how a razor blade measures a wafer bond

**Lecturer:** Two flat plates are bonded face to face and cut into a strip of width $w$. A rigid blade of thickness $t_b$ enters at one end and opens a crack. Let $L$ be the distance from the line where the blade touches the plates to the crack front. Plate $i$ has thickness $t_i$ and Young's modulus $E_i$ along the strip. We want the bonding energy $\gamma$, defined by $W=2\gamma$, where $W$ is the work needed to separate unit area of interface.

**Student:** Before I accept any formula, what are you assuming?

**Lecturer:** These premises hold throughout:

- The plates are linearly elastic and free of stress before the blade enters.
- They are slender, $t_i\ll L$, and bend with small slopes. Cross-sections stay plane and normal to the midplane.
- The strip is narrow enough that the only stress in bending acts along its length.
- Blade friction and weight are left out.
- At the crack front each plate is clamped, with zero deflection and zero slope.

**Student:** The last one looks arbitrary. Why doesn't the bonded part tilt?

**Lecturer:** The blade pushes the plates apart with opposite forces $P$ and $-P$ on the same line. Their moments about the front, $PL$ and $-PL$, cancel, so the bonded part carries no net force or moment. That removes any net load that could bend it as a whole. Ignoring local deformation at the front remains a premise.

## Problem 1: One plate as a spring

*A plate of modulus $E$ and thickness $t$ is clamped at $x=0$ and pushed sideways by a force $P$ at $x=L$. Find the deflection $\delta$ at the blade and the stored energy.*

**Solution.**

**Lecturer:** Let $y(x)$ be the deflection and $z$ the height above the midplane. The strain along the strip has magnitude $z\,y''$, so the stress is $E z\,y''$ and the bending moment is

$$M=\int_{-t/2}^{t/2}E\,y''z^2\,w\,dz=\frac{E w t^3}{12}\,y''.$$

Balance of moments on the piece between $x$ and the blade gives $M=P(L-x)$. Integrating twice with $y(0)=y'(0)=0$,

$$y=\frac{12P}{Ewt^3}\left(\frac{Lx^2}{2}-\frac{x^3}{6}\right),\qquad \delta=y(L)=\frac{4PL^3}{Ewt^3}.$$

**Student:** And the part of the plate behind the blade?

**Lecturer:** It carries no load, so it stays straight and stores no energy. For the loaded part, force and deflection grow in proportion, and the stored energy is $\tfrac12P\delta$. Integrating the bending energy confirms it:

$$\int_0^L\frac{Ewt^3}{24}(y'')^2dx=\frac{2P^2L^3}{Ewt^3}=\tfrac12P\delta.$$

## Problem 2: Two unequal plates share the opening

*Find how the opening $t_b$ divides between the plates, and the total elastic energy $U$.*

**Solution.**

**Student:** If one plate is softer, doesn't the blade push it less hard?

**Lecturer:** The blade has no sideways acceleration, so the two forces on it balance. Both plates feel the same $P$; it is the deflections that differ. With $B_i=E_it_i^3$, Problem 1 gives $\delta_i=4PL^3/(wB_i)$. The deflections must add up to the blade thickness:

$$t_b=\frac{4PL^3}{w}\left(\frac1{B_1}+\frac1{B_2}\right)=\frac{4PL^3}{wB},\qquad B=\frac{B_1B_2}{B_1+B_2}.$$

Hence

$$P=\frac{w\,t_bB}{4L^3},\qquad \delta_1=\frac{B_2}{B_1+B_2}\,t_b,\qquad \delta_2=\frac{B_1}{B_1+B_2}\,t_b,$$

and

$$U=\tfrac12P(\delta_1+\delta_2)=\frac{w\,t_b^2B}{8L^3}.$$

**Student:** I would have given each plate half the blade. How wrong is that?

**Lecturer:** Calculate the energy of your guess. A plate deflected by $\delta_i$ stores $wB_i\delta_i^2/(8L^3)$. Setting both deflections to $t_b/2$ and subtracting the true $U$ leaves

$$U_{\text{half}}-U=\frac{w\,t_b^2}{32L^3}\,\frac{(B_1-B_2)^2}{B_1+B_2}.$$

The excess vanishes for $B_1=B_2$ and is positive otherwise. The half-and-half split is therefore right for plates of equal $B_i$, and for no others.

## Problem 3: From elastic energy to bonding energy

*The crack front is in equilibrium with the blade in place. Find $\gamma$.*

**Solution.**

**Lecturer:** Hold the blade still and imagine the front advancing by $dL$. The opening at the blade stays $t_b$, so the blade does no work. Elastic energy falls, and the energy released per unit of new crack area is

$$G=-\frac1w\left(\frac{\partial U}{\partial L}\right)_{t_b}=\frac{3t_b^2B}{8L^4}.$$

In equilibrium the release pays for the separation, $G=W=2\gamma$. Therefore

$$\boxed{\gamma=\frac{3t_b^2}{16L^4}\,\frac{E_1t_1^3\,E_2t_2^3}{E_1t_1^3+E_2t_2^3}}$$

**Student:** I object to the sign. Suppose I hold the force fixed instead of the opening. Then $U=2P^2L^3/(wB)$, which *grows* with $L$. Does the crack now absorb energy?

**Lecturer:** You have left out the work of the load. At fixed $P$ the opening $4PL^3/(wB)$ grows too, and the load supplies $12P^2L^2\,dL/(wB)$. The stored energy takes up $6P^2L^2\,dL/(wB)$ of that. The remainder is released, so

$$G=\frac{6P^2L^2}{w^2B}.$$

Insert $P=w\,t_bB/(4L^3)$ and you recover $3t_b^2B/(8L^4)$. At a given state, both ways of loading give the same $G$.

**Student:** Then there's the factor 2. With two different materials, whose surface energy is $\gamma$?

**Lecturer:** Neither one's by itself. If the separated faces have surface energies $\gamma_A$ and $\gamma_B$ and the interface had energy $\gamma_{AB}$, reversible separation costs $W=\gamma_A+\gamma_B-\gamma_{AB}$. The energy balance contains $W$ alone, so it cannot tell the three terms apart. Our $\gamma$ is half of $W$ by definition.

## Problem 4: Special cases and stability

*Find $\gamma$ for identical plates and for a very stiff second plate. Show that the crack stops in front of a resting blade.*

**Solution.**

**Lecturer:** For identical plates $B=Et^3/2$, so

$$\gamma=\frac{3Et^3t_b^2}{32L^4}.$$

For $B_2\to\infty$ we have $B\to B_1$, and

$$\gamma\to\frac{3E_1t_1^3t_b^2}{16L^4}.$$

**Student:** The second is twice the first for the same plate 1. Shouldn't a plate that doesn't bend contribute less?

**Lecturer:** It stores less, but it forces plate 1 to take the whole opening instead of half. Plate 1 then stores four times its former energy. Previously there were two such plates, so the total doubles.

**Student:** Fine. Why should the crack stop at all, instead of running through the whole strip?

**Lecturer:** Differentiate at fixed opening:

$$\frac{\partial G}{\partial L}=-\frac{4G}{L}<0.$$

Take $W$ to be the same all along the interface. If the front moves slightly ahead of equilibrium, $G$ drops below $W$, and further advance would cost more than it releases. The front stops. When the blade is pushed forward slowly, $L$ shortens until $G$ reaches $W$ again, and then the front moves on with the blade at the distance

$$L=\left(\frac{3t_b^2B}{8W}\right)^{1/4}.$$

## Problem 5: The modulus of the silicon strip

*A silicon plate has a (001) face, and the strip runs along [110]. Express its Young's modulus $E_{110}$ through the cubic elastic constants $C_{11}$, $C_{12}$ and $C_{44}$.*

**Solution.**

**Student:** Can't I just use $C_{11}$?

**Lecturer:** $C_{11}$ relates stress to strain along a cube axis when the sideways strains are held at zero. Our strip is free to contract sideways, and it runs along a different direction. Apply a stress $\sigma$ along [110]. In the cube axes its nonzero components are

$$\sigma_{11}=\sigma_{22}=\sigma_{12}=\frac{\sigma}{2}.$$

By symmetry $\varepsilon_{11}=\varepsilon_{22}=\varepsilon$. Hooke's law for the normal components reads

$$\frac{\sigma}{2}=(C_{11}+C_{12})\,\varepsilon+C_{12}\,\varepsilon_{33},\qquad 0=2C_{12}\,\varepsilon+C_{11}\,\varepsilon_{33}.$$

Eliminating $\varepsilon_{33}$,

$$\varepsilon=\frac{\sigma\,C_{11}}{2(C_{11}-C_{12})(C_{11}+2C_{12})}.$$

With the tensor shear strain, $\sigma_{12}=2C_{44}\varepsilon_{12}$, so $\varepsilon_{12}=\sigma/(4C_{44})$. The strain along [110] is $\varepsilon+\varepsilon_{12}$, and dividing by $\sigma$ gives

$$\frac1{E_{110}}=\frac{C_{11}}{2(C_{11}-C_{12})(C_{11}+2C_{12})}+\frac1{4C_{44}}.$$

The compiled values listed by Oses 2018, with no temperature stated, are $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa. They give $E_{110}=$ 169 GPa.

## Problem 6: Silicon on fused silica

*The silicon strip of Problem 5, 0.5 mm thick, is bonded to a fused silica plate 0.5 mm thick. A blade of thickness 0.1 mm holds open a crack of length 12 mm. Bonding and measurement take place at the same temperature. Find $\gamma$ and $W$, and the effect of misreading $L$ by 0.5 mm.*

**Solution.**

**Student:** Why mention the temperature?

**Lecturer:** Plates that are stress-free when bonded get no thermal mismatch stress if the temperature is the same at the measurement. For the silica we use a model plate with an assumed Young's modulus of 70 GPa, so the results below belong to that model. Call silicon plate 1 and silica plate 2:

| Quantity | Value |
|---|---|
| $B_1=E_1t_1^3$ | 21.1 N m |
| $B_2=E_2t_2^3$ | 8.75 N m |
| $B=B_1B_2/(B_1+B_2)$ | 6.19 N m |
| deflection $\delta_1$ of the silicon | 0.0293 mm |
| deflection $\delta_2$ of the silica | 0.0707 mm |

The silica takes the larger share of the opening. The boxed formula gives

$$\gamma=\frac{3t_b^2B}{16L^4},$$

which is 0.559 J/m², and the work of separation is $W=2\gamma=$ 1.12 J/m².

**Student:** Both plates have the same thickness. Couldn't I have used the shorter formula for identical plates, with the silicon modulus?

**Lecturer:** Equal thickness doesn't make $B_1=B_2$. Your shortcut gives 0.955 J/m², too large by a factor $(E_1+E_2)/(2E_2)=$ 1.71. It credits the silica with a stiffness that the model plate doesn't have.

**Student:** Are these plates even slender enough for your premises?

**Lecturer:** Compare two ratios. Thickness over crack length is 0.0417. From Problem 1 the slope at the blade is $y'(L)=3\delta/(2L)$, which for the silica is 0.00884. Both lie below one twentieth.

**Student:** Last complaint. My crack length is off by 4.17 percent at worst. Surely $\gamma$ is about that good?

**Lecturer:** The length enters as $L^{-4}$. For small errors

$$\frac{d\gamma}{\gamma}=-4\,\frac{dL}{L},$$

so the relative error is multiplied by four. For your finite error, evaluate the formula at both ends:

| Crack length | $\gamma$ |
|---|---|
| 11.5 mm | 0.663 J/m² |
| 12 mm | 0.559 J/m² |
| 12.5 mm | 0.475 J/m² |

Reading the crack too short raises $\gamma$ by 18.6 percent; reading it too long lowers it by 15.1 percent.

**Student:** So the short reading does more damage than the long one.

**Lecturer:** Yes, because $L^{-4}$ is a convex function: equal steps to either side of $L$ change it more on the short side.